# Steady energy release of a channel crack above a slipping interface: test program

```python
# Result under test: a long channel crack in a film on a rigid substrate, whose
# interface slips at constant shear stress tau, has the steady release rate
#     G = sigma^3 h / (3 E_bar tau),   E_bar = E / (1 - nu^2).
# sigma: film tension normal to the crack; h: film thickness;
# E, nu: Young modulus and Poisson ratio of the film; tau: slip stress.
# G is the elastic energy released minus interface dissipation, per crack area.
# x is the distance from the crack; slip is positive away from the crack.
import numpy as np
import sympy as sp
from scipy.constants import e as electron_charge
from scipy.integrate import quad, simpson
from scipy.optimize import nnls


def release_formula(sigma, h, modulus, tau):
    return sigma**3 * h / (3 * modulus * tau)


def relax_film(sigma, h, modulus, tau, span=20.0, cells=300, hardening=0.0):
    """Minimize elastic energy plus slip cost; the slip zone is not prescribed."""
    dx = span / cells
    weights = np.full(cells, dx)
    weights[0] = dx / 2
    stiffness = 2 * np.eye(cells) - np.eye(cells, k=1) - np.eye(cells, k=-1)
    stiffness[0, 0] = 1
    stiffness *= h * modulus / dx
    total = stiffness + np.diag(hardening * weights)
    load = np.zeros(cells)
    load[0] = h * sigma
    lower = np.linalg.cholesky(total)
    target = np.linalg.solve(lower, load - tau * weights)
    slip, _ = nnls(lower.T, target, maxiter=50 * cells)
    # Optimality also against slip of the opposite sign
    reaction = load - total @ slip
    assert np.all(np.abs(reaction) <= tau * weights * (1 + 1e-5))
    elastic_drop = 2 * (load @ slip - 0.5 * slip @ stiffness @ slip) / h
    dissipation = 2 * (tau * weights @ slip
                       + 0.5 * hardening * weights @ slip**2) / h
    return slip, elastic_drop, dissipation


# Film relaxation for a reference case and changes of each parameter
reference = (1.0, 1.0, 3.0, 0.1)
cases = [reference, (1.5, 1.0, 3.0, 0.1), (1.0, 1.6, 3.0, 0.1),
         (1.0, 1.0, 5.0, 0.1), (1.0, 1.0, 3.0, 0.07)]
worst_error = 0.0
for case in cases:
    slip, drop, loss = relax_film(*case)
    expected = release_formula(*case)
    worst_error = max(worst_error, abs((drop - loss) / expected - 1))
    assert abs(drop / expected - 2) < 2e-3
    assert abs(loss / expected - 1) < 2e-3
    s, thick, mod, shear = case
    zone = s * thick / shear
    positions = np.arange(300) * 20.0 / 300
    profile = s * np.maximum(zone - positions, 0)**2 / (2 * mod * zone)
    assert np.max(np.abs(slip - profile)) < 1e-3 * profile[0]
assert worst_error < 5e-4  # second-order mesh error

slip_ref, drop_ref, loss_ref = relax_film(*reference)
G_ref = release_formula(*reference)
_, drop_coarse, loss_coarse = relax_film(*reference, cells=150)
mesh_shift = abs((drop_coarse - loss_coarse) - (drop_ref - loss_ref)) / G_ref
assert mesh_shift < 1e-3

# Gradual release of crack-face traction: monotonic slip and opening work
loads = np.linspace(0, reference[0], 9)
openings = [0.0]
previous = np.zeros(300)
for load_value in loads[1:]:
    current, _, _ = relax_film(load_value, *reference[1:])
    assert np.all(current >= previous - 1e-9)
    openings.append(2 * current[0])
    previous = current
opening_work = simpson(openings, x=loads)
assert abs(opening_work / G_ref - 1) < 2e-3

# Trial wakes, including slip parallel to the crack, cannot supply more energy
rng = np.random.default_rng(4)
s, thick, mod, shear = reference
film_shear_modulus = 0.4 * mod
grid = np.linspace(0, 20, 4001)
best_trial = -np.inf
for _ in range(2000):
    reach = 10 * rng.uniform(0.6, 1.6)
    shape = np.maximum(1 - grid / reach, 0)
    normal = (s * 10 / (2 * mod)) * rng.uniform(0.6, 1.4) * shape**rng.uniform(1.5, 3)
    parallel = rng.uniform(0, 0.5) * normal[0] * grid / reach * shape**2
    strain_cost = (mod * np.gradient(normal, grid)**2
                   + film_shear_modulus * np.gradient(parallel, grid)**2) / 2
    slip_cost = shear / thick * np.hypot(normal, parallel)
    net = 2 * (s * normal[0] - np.trapezoid(strain_cost + slip_cost, grid)
               if hasattr(np, "trapezoid") else
               s * normal[0] - np.trapz(strain_cost + slip_cost, grid))
    best_trial = max(best_trial, net / G_ref)
assert 0.9 < best_trial < 1 + 1e-4

# Example inputs: rough values for amorphous SiC on soft annealed aluminium
sigma, h, E, nu, tau = 600e6, 200e-9, 200e9, 0.20, 10e6
E_sub, nu_sub = 70e9, 0.33
toughness, expansion_mismatch, warming = 5.0, 19e-6, 10.0
E_bar = E / (1 - nu**2)
E_sub_bar = E_sub / (1 - nu_sub**2)

# Hooke law at fixed strain along the crack, with unequal initial stresses
elastic = np.linalg.inv(np.array([[1, -nu], [-nu, 1]]) / E)
assert abs(elastic[0, 0] / E_bar - 1) < 1e-12
initial_strain = np.linalg.solve(elastic, [sigma, 0.7 * sigma])
final_strain = initial_strain.copy()
final_strain[0] -= 0.6 * sigma / elastic[0, 0]
energy_drop = 0.5 * (initial_strain @ elastic @ initial_strain
                     - final_strain @ elastic @ final_strain)
assert abs(energy_drop / ((sigma**2 - (0.4 * sigma)**2) / (2 * E_bar)) - 1) < 1e-10

# Half-plane response to surface shear q cos(x), from its bulk strain energy
x, z, q, young, poisson = sp.symbols("x z q young poisson", positive=True)
airy = q * z * sp.exp(-z) * sp.sin(x)
biharmonic = (sp.diff(airy, x, 4) + 2 * sp.diff(airy, x, 2, z, 2)
              + sp.diff(airy, z, 4))
assert sp.simplify(biharmonic) == 0
sxx, szz, sxz = sp.diff(airy, z, 2), sp.diff(airy, x, 2), -sp.diff(airy, x, z)
assert sp.simplify(-sxz.subs(z, 0) - q * sp.cos(x)) == 0
density = (1 + poisson) / (2 * young) * (
    sxx**2 + szz**2 + 2 * sxz**2 - poisson * (sxx + szz)**2)
average = sp.integrate(sp.expand(density), (x, 0, 2 * sp.pi)) / (2 * sp.pi)
bulk_energy = sp.integrate(sp.expand(average), (z, 0, sp.oo))
assert sp.simplify(bulk_energy - q**2 * (1 - poisson**2) / (2 * young)) == 0

# Energy of two opposite uniform shear patches, from the Fourier response
cut = 200 * np.pi
fourier_integral = quad(lambda t: 4 * np.sin(t / 2)**4 / t**3,
                        1e-9, cut, limit=3000)[0] + 3 / (4 * cut**2)
assert abs(fourier_integral - np.log(2)) < 1e-6


def log_primitive(distance):
    return distance**2 * (0.5 * np.log(np.abs(distance) + 1e-300) - 0.75)


def elastic_substrate(coupling, cells_per_zone, span=3):
    """Minimum complementary energy, divided by the rigid-substrate result."""
    count, d = span * cells_per_zone, 1 / cells_per_zone
    left = np.arange(count) * d
    right = left + d
    a, b = left[:, None], right[:, None]
    f = log_primitive
    direct = f(b - left) - f(a - left) - f(b - right) + f(a - right)
    image = f(b + right) - f(a + right) - f(b + left) + f(a + left)
    kernel = 2 * (image - direct)
    patch = np.zeros(count)
    patch[:cells_per_zone] = 1
    assert abs(patch @ kernel @ patch - 4 * fourier_integral) < 1e-5
    after = d * np.tril(np.ones((count, count)))
    before = after - d * np.eye(count)
    far_weight = np.sqrt(3000)  # long film beyond the grid must regain sigma
    rows = np.vstack([np.sqrt(3 * d) * (before + after) / 2,
                      np.sqrt(d / 4) * (after - before),
                      far_weight * after[-1:]])
    target = np.concatenate([np.full(count, np.sqrt(3 * d)),
                             np.zeros(count), [far_weight]])
    hessian = rows.T @ rows + coupling * kernel
    gradient0 = rows.T @ target
    for slipping in range(count):
        traction = np.ones(count)
        rhs = gradient0[slipping:] - hessian[slipping:, :slipping].sum(axis=1)
        traction[slipping:] = np.linalg.solve(
            hessian[slipping:, slipping:], rhs)
        if traction[slipping:].max() <= 1 + 1e-8:
            break
    assert np.max(np.abs(traction)) <= 1 + 1e-8
    multipliers = (hessian @ traction - gradient0)[:slipping]
    assert np.max(multipliers) < 1e-7
    energy = (np.sum((rows @ traction - target)**2)
              + coupling * traction @ kernel @ traction)
    return energy, slipping * d


rigid_dual, rigid_zone = elastic_substrate(0.0, 40)
assert abs(rigid_dual - 1) < 1e-6 and abs(rigid_zone - 1) < 1e-9
coupling = 3 * E_bar * tau / (np.pi * E_sub_bar * sigma)
substrate_bound = coupling * 4 * np.log(2)
substrate_coarse, _ = elastic_substrate(coupling, 40)
substrate_ratio, substrate_zone = elastic_substrate(coupling, 80)
assert 1 < substrate_ratio < 1 + substrate_bound
assert abs(substrate_ratio - substrate_coarse) < 5e-3

# Slip stress rising by 20 percent over the ideal crack-edge slip
edge_slip_ref = s**2 * thick / (2 * mod * shear)
_, drop_hard, loss_hard = relax_film(
    *reference, hardening=0.2 * shear / edge_slip_ref)
hardening_ratio = (drop_hard - loss_hard) / G_ref
hardening_quadrature = 3 * quad(
    lambda p: (np.sqrt(1 + 0.4 * p**2) - 1) / 0.2, 0, 1)[0]
assert abs(hardening_ratio - hardening_quadrature) < 1e-3

# Worked example and neglected effects
slip_length = sigma * h / tau
opening = sigma**2 * h / (E_bar * tau)
G = release_formula(sigma, h, E_bar, tau)
critical_h = 3 * E_bar * tau * toughness / sigma**3
assert abs(release_formula(sigma, critical_h, E_bar, tau) / toughness - 1) < 1e-12
mu = E / (2 * (1 + nu))
shear_energy = 2 * slip_length * h * quad(
    lambda y: (tau * (1 - y))**2 / (2 * mu), 0, 1)[0]
shear_ratio = shear_energy / (G * h)
assert abs(shear_ratio / (tau**2 * E_bar / (mu * sigma**2)) - 1) < 1e-10
thermal_strain = expansion_mismatch * warming
thermal_stress = (elastic @ np.array([thermal_strain, thermal_strain]))[0]
assert abs(thermal_stress / (E * thermal_strain / (1 - nu)) - 1) < 1e-12
G_warm = release_formula(sigma + thermal_stress, h, E_bar, tau)

print("TESTS ON THE REDUCED MODEL (dimensionless)")
print(f"largest relative error of G, five cases: {worst_error:.2e}")
print(f"relative shift of G, 150 to 300 cells: {mesh_shift:.2e}")
print(f"elastic drop / formula G: {drop_ref / G_ref:.4f}")
print(f"interface dissipation / formula G: {loss_ref / G_ref:.4f}")
print(f"traction-release work / formula G: {opening_work / G_ref:.4f}")
print(f"best of 2000 trial wakes / formula G: {best_trial:.4f}")
print("EXAMPLE INPUTS (rough typical values)")
print(f"film tension sigma: {sigma / 1e6:.0f} MPa")
print(f"film thickness h: {h * 1e9:.0f} nm")
print(f"film Young modulus E: {E / 1e9:.0f} GPa")
print(f"film Poisson ratio nu: {nu:.2f}")
print(f"interface slip stress tau: {tau / 1e6:.0f} MPa")
print(f"substrate Young modulus: {E_sub / 1e9:.0f} GPa")
print(f"substrate Poisson ratio: {nu_sub:.2f}")
print(f"film toughness: {toughness:.1f} J/m2")
print(f"thermal expansion mismatch: {expansion_mismatch * 1e6:.0f} 1e-6/K")
print("EXAMPLE RESULTS (rigid substrate)")
print(f"film plane-strain modulus E_bar: {E_bar / 1e9:.1f} GPa")
print(f"sigma / tau: {sigma / tau:.1f}")
print(f"slip length on each side: {slip_length * 1e6:.2f} um")
print(f"crack opening: {opening * 1e9:.2f} nm")
print(f"elastic energy drop per crack area: {2 * G:.2f} J/m2")
print(f"interface dissipation per crack area: {G:.2f} J/m2")
print(f"steady release rate G: {G:.2f} J/m2")
print(f"steady release rate G: {G / electron_charge * 1e-18:.1f} eV/nm2")
print(f"scale sigma^2 h / E_bar: {sigma**2 * h / E_bar:.3f} J/m2")
print(f"critical film thickness: {critical_h * 1e9:.0f} nm")
print("NEGLECTED EFFECTS")
print(f"substrate plane-strain modulus: {E_sub_bar / 1e9:.1f} GPa")
print(f"elastic substrate, change of G: {100 * (substrate_ratio - 1):+.1f} %")
print(f"elastic substrate, upper bound: {100 * substrate_bound:+.1f} %")
print(f"its mesh shift: {100 * abs(substrate_ratio - substrate_coarse):.3f} % of G")
print(f"its slip length / rigid slip length: {substrate_zone:.2f}")
print(f"20 % hardening, change of G: {100 * (hardening_ratio - 1):+.1f} %")
print(f"shear energy inside film: {100 * shear_ratio:.3f} % of G")
print(f"warming considered: {warming:.0f} K")
print(f"added thermal tension: {thermal_stress / 1e6:.1f} MPa")
print(f"G after warming: {G_warm:.2f} J/m2")
print(f"warming, change of G: {100 * (G_warm / G - 1):+.1f} %")
print("no test failed")
```

Running it gives:

```
TESTS ON THE REDUCED MODEL (dimensionless)
largest relative error of G, five cases: 1.11e-05
relative shift of G, 150 to 300 cells: 3.33e-05
elastic drop / formula G: 2.0000
interface dissipation / formula G: 1.0000
traction-release work / formula G: 1.0000
best of 2000 trial wakes / formula G: 0.9979
EXAMPLE INPUTS (rough typical values)
film tension sigma: 600 MPa
film thickness h: 200 nm
film Young modulus E: 200 GPa
film Poisson ratio nu: 0.20
interface slip stress tau: 10 MPa
substrate Young modulus: 70 GPa
substrate Poisson ratio: 0.33
film toughness: 5.0 J/m2
thermal expansion mismatch: 19 1e-6/K
EXAMPLE RESULTS (rigid substrate)
film plane-strain modulus E_bar: 208.3 GPa
sigma / tau: 60.0
slip length on each side: 12.00 um
crack opening: 34.56 nm
elastic energy drop per crack area: 13.82 J/m2
interface dissipation per crack area: 6.91 J/m2
steady release rate G: 6.91 J/m2
steady release rate G: 43.1 eV/nm2
scale sigma^2 h / E_bar: 0.346 J/m2
critical film thickness: 145 nm
NEGLECTED EFFECTS
substrate plane-strain modulus: 78.6 GPa
elastic substrate, change of G: +11.4 %
elastic substrate, upper bound: +11.7 %
its mesh shift: 0.000 % of G
its slip length / rigid slip length: 0.90
20 % hardening, change of G: -5.3 %
shear energy inside film: 0.069 % of G
warming considered: 10 K
added thermal tension: 47.5 MPa
G after warming: 8.69 J/m2
warming, change of G: +25.7 %
no test failed
```
